# Second Derivatives of Generalized Eigenvalues and the LAPW Dynamical Matrix: verification in Python

```python
"""
Second derivative of generalized eigenvalues, H(x) c = eps S(x) c, c^dagger S c = 1.

Result under test, for the sum E of occupied levels (i, j occupied; a empty):
  E_ab = sum_i c_i^+ (H_ab - eps_i S_ab) c_i
       - Re sum_ij [ sa_ij* hb_ij + sb_ij* ha_ij - (eps_i+eps_j) sa_ij* sb_ij ]
       + 2 Re sum_ia (ha - eps_i sa)_ai* (hb - eps_i sb)_ai / (eps_i - eps_a)
where ha, sa are first derivatives of H, S with respect to parameter a, taken
between eigenvectors. The second line is the occupied-pair term.

The worked case is a 1D crystal of two square wells per cell in an LAPW basis;
the parameters are the two well positions. Internally: hartree and bohr.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

HA = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
FC = HA / BOHR**2          # hartree/bohr^2 -> eV/angstrom^2
FORCE = HA / BOHR          # hartree/bohr -> eV/angstrom


def dag(m):
    return m.conj().T


def second_fd(f, step):
    return (-f(2*step) + 16*f(step) - 30*f(0.0)
            + 16*f(-step) - f(-2*step)) / (12*step**2)


def first_fd(f, step):
    return (8*(f(step) - f(-step)) - (f(2*step) - f(-2*step))) / (12*step)


def sum_terms(eps, C, nocc, Ha, Sa, Hb, Sb, Hab, Sab):
    """Explicit, occupied-pair and occupied-empty parts of E_ab."""
    O, V = C[:, :nocc], C[:, nocc:]
    e = eps[:nocc]
    explicit = np.sum(np.diag(dag(O) @ Hab @ O).real
                      - e*np.diag(dag(O) @ Sab @ O).real)
    ha, sa, hb, sb = [dag(O) @ m @ O for m in (Ha, Sa, Hb, Sb)]
    esum = e[:, None] + e[None, :]
    pair = -np.sum(sa.conj()*hb + sb.conj()*ha - esum*sa.conj()*sb).real
    la = dag(V) @ Ha @ O - (dag(V) @ Sa @ O)*e
    lb = dag(V) @ Hb @ O - (dag(V) @ Sb @ O)*e
    empty = 2*np.sum(la.conj()*lb/(e[None, :] - eps[nocc:, None])).real
    return np.array([explicit, pair, empty])


def density_response(eps, C, nocc, H1, S1):
    """First derivatives of P = sum c c^+ and W = sum eps c c^+."""
    O, V = C[:, :nocc], C[:, nocc:]
    e = eps[:nocc]
    h, s = dag(O) @ H1 @ O, dag(O) @ S1 @ O
    p = (dag(V) @ H1 @ O - (dag(V) @ S1 @ O)*e)/(e[None, :] - eps[nocc:, None])
    mixP, mixW = V @ p @ dag(O), V @ (p*e) @ dag(O)
    dP = -O @ s @ dag(O) + mixP + dag(mixP)
    dW = O @ (h - (e[:, None] + e[None, :])*s) @ dag(O) + mixW + dag(mixW)
    return dP, dW


def level_terms(eps, C, i, H1, S1, H2, S2):
    """Slope and the three parts of the second derivative of one level."""
    c = C[:, i]
    m = dag(C) @ (H1 - eps[i]*S1) @ c
    slope = m[i].real
    explicit = (c.conj() @ (H2 - eps[i]*S2) @ c).real
    norm = -2*slope*(c.conj() @ S1 @ c).real
    others = np.arange(len(eps)) != i
    mixing = 2*np.sum(np.abs(m[others])**2/(eps[i] - eps[others]))
    return slope, np.array([explicit, norm, mixing])


# ---------------- LAPW basis for the 1D crystal ----------------
A_ANG, R_ANG = 4.0, 0.5
DEPTH_EV, ELIN_EV = (30.0, 20.0), -14.0
TAU_ANG = np.array([0.0, 1.8])
CELL, RAD = A_ANG/BOHR, R_ANG/BOHR
DEPTH, ELIN = np.array(DEPTH_EV)/HA, ELIN_EV/HA
TAU = TAU_ANG/BOHR
NK, NOCC, GMAX = 4, 2, 9
KPTS = 2*np.pi/CELL*((np.arange(NK) + 0.5)/NK - 0.5)
WEIGHT = 2.0/NK            # two spins, average over k


def well_functions(x, depth):
    """u, du/dE and their slopes for even and odd parity at energy ELIN."""
    p = np.sqrt(2*(ELIN + depth))
    c, s = np.cos(p*x), np.sin(p*x)
    even = np.array([[c, -x*s/p], [-p*s, -s/p - x*c]])
    odd = np.array([[s, x*c/p], [p*c, c/p - x*s]])
    return even, odd


def sphere_matrices(K, depth):
    """Augmented minus plane-wave integrals over one well centred at zero."""
    node, w = np.polynomial.legendre.leggauss(48)
    x, w = RAD*node, RAD*w
    even, odd = well_functions(x, depth)
    edge_even, edge_odd = well_functions(RAD, depth)
    ce = np.linalg.solve(edge_even, np.array([np.cos(K*RAD), -K*np.sin(K*RAD)]))
    co = np.linalg.solve(edge_odd, np.array([np.sin(K*RAD), K*np.cos(K*RAD)]))
    g = even[0].T @ ce + 1j*(odd[0].T @ co)
    dg = even[1].T @ ce + 1j*(odd[1].T @ co)
    pw = np.exp(1j*np.outer(x, K))
    dpw = 1j*K*pw

    def integral(f):
        return dag(f) @ (w[:, None]*f)/CELL
    MS = integral(g) - integral(pw)
    MH = 0.5*integral(dg) - depth*integral(g) - 0.5*integral(dpw)
    return MH, MS


def prepare(k, gmax):
    K = k + 2*np.pi/CELL*np.arange(-gmax, gmax + 1)
    return K, [sphere_matrices(K, d) for d in DEPTH]


def matrices(data, tau):
    """H, S and their first and second derivatives for each well position."""
    K, wells = data
    D = K[None, :] - K[:, None]
    H, S = np.diag(0.5*K**2).astype(complex), np.eye(len(K), dtype=complex)
    first, second = [], []
    for t, (MH, MS) in zip(tau, wells):
        ph = np.exp(1j*D*t)
        H, S = H + ph*MH, S + ph*MS
        first.append((1j*D*ph*MH, 1j*D*ph*MS))
        second.append((-D**2*ph*MH, -D**2*ph*MS))
    return H, S, first, second


def levels(data, tau):
    H, S, _, _ = matrices(data, tau)
    return eigh(H, S, eigvals_only=True)


def band_energy(grid, tau):
    return WEIGHT*sum(levels(d, tau)[:NOCC].sum() for d in grid)


grid = [prepare(k, GMAX) for k in KPTS]
small_grid = [prepare(k, 6) for k in KPTS]
parts = np.zeros((3, 2, 2))
grad = np.zeros(2)
smallest_overlap = np.inf
for data in grid:
    H, S, first, second = matrices(data, TAU)
    eps, C = eigh(H, S)
    smallest_overlap = min(smallest_overlap, eigh(S, eigvals_only=True)[0])
    zero = np.zeros_like(H)
    for a in range(2):
        Ha, Sa = first[a]
        for i in range(NOCC):
            c = C[:, i]
            grad[a] += WEIGHT*(c.conj() @ (Ha - eps[i]*Sa) @ c).real
        for b in range(2):
            Hab, Sab = second[a] if a == b else (zero, zero)
            parts[:, a, b] += WEIGHT*sum_terms(eps, C, NOCC, Ha, Sa,
                                               *first[b], Hab, Sab)
hess = parts.sum(axis=0)

# Energies alone, differentiated numerically along three directions
step = 0.03
fd_error = 0.0
for v in (np.array([1.0, 0.0]), np.array([0.0, 1.0]), np.array([1.0, -0.5])):
    def along(t, v=v):
        return band_energy(grid, TAU + t*v)
    fd_error = max(fd_error, abs(second_fd(along, step) - v @ hess @ v))
    assert abs(first_fd(along, step) - v @ grad) < 1e-5
assert fd_error < 2e-5

# Rigid translation: needs the occupied-pair part
row_full = hess.sum(axis=1)
row_without = (parts[0] + parts[2]).sum(axis=1)
assert np.max(np.abs(row_full))*FC < 1e-4
assert np.max(np.abs(row_without))*FC > 1e-3

# One level at one k point
H, S, first, second = matrices(grid[0], TAU)
eps0, C0 = eigh(H, S)
LEVEL = 1
slope, lparts = level_terms(eps0, C0, LEVEL, *first[1], *second[1])


def one_level(t):
    return levels(grid[0], TAU + np.array([0.0, t]))[LEVEL]


level_fd = second_fd(one_level, step)
assert abs(level_fd - lparts.sum()) < 2e-5
assert abs(first_fd(one_level, step) - slope) < 1e-5


# ---------------- exact solution by transfer matrices ----------------
def segment(E, V, length):
    q = np.sqrt(2*(E - V) + 0j)
    c, s = np.cos(q*length), np.sin(q*length)
    return np.array([[c, s/q], [-q*s, c]]).real


def exact_energy(separation):
    total = 0.0
    tau = np.array([0.0, separation])

    def mismatch(E, k):
        T = segment(E, -DEPTH[0], 2*RAD)
        T = segment(E, 0.0, separation - 2*RAD) @ T
        T = segment(E, -DEPTH[1], 2*RAD) @ T
        T = segment(E, 0.0, CELL - separation - 2*RAD) @ T
        return 0.5*np.trace(T) - np.cos(k*CELL)
    for k, data in zip(KPTS, grid):
        for guess in levels(data, tau)[:NOCC]:
            total += brentq(mismatch, guess - 0.02, guess + 0.02,
                            args=(k,), xtol=1e-14, rtol=1e-14)
    return WEIGHT*total


sep = TAU[1] - TAU[0]
e_lapw, e_exact = band_energy(grid, TAU), exact_energy(sep)
e_small = band_energy(small_grid, TAU)
curv_exact = second_fd(lambda t: exact_energy(sep + t), 0.04)
assert -1e-8 < e_lapw - e_exact < 0.01/HA       # variational upper bound
assert e_lapw <= e_small + 1e-8                 # nested bases
# the LAPW basis limits the agreement: finitely many plane waves, and only
# u and du/dE at one fixed energy inside the wells
assert abs(curv_exact - hess[1, 1])*FC < 0.1

gamma = levels(prepare(0.0, GMAX), TAU)
gap = gamma[NOCC] - gamma[NOCC - 1]
assert gap*HA > 1.0

# ---------------- matrix model with degenerate occupied levels ----------------
rng = np.random.default_rng(3)
N = 6


def herm(scale):
    X = rng.normal(size=(N, N)) + 1j*rng.normal(size=(N, N))
    return scale*(X + dag(X))/2


def taylor(T, x):
    return T[0] + x*T[1] + 0.5*x*x*T[2]


St = [np.eye(N) + herm(0.08), herm(0.08), herm(0.08)]
L = np.linalg.cholesky(St[0])
Ht = [L @ np.diag([-1.0, -1.0, 0.5, 1.0, 1.5, 2.0]) @ dag(L),
      herm(0.2), herm(0.2)]


def occupied(x):
    e, c = eigh(taylor(Ht, x), taylor(St, x))
    O = c[:, :2]
    return e[:2].sum(), O @ dag(O), (O*e[:2]) @ dag(O)


e, c = eigh(Ht[0], St[0])
deg_split = e[1] - e[0]
deg_formula = sum_terms(e, c, 2, Ht[1], St[1], Ht[1], St[1], Ht[2], St[2]).sum()
deg_fd = second_fd(lambda x: occupied(x)[0], 0.01)
dP, dW = density_response(e, c, 2, Ht[1], St[1])
assert deg_split < 1e-12
assert abs(deg_formula - deg_fd) < 1e-5
assert np.max(np.abs(first_fd(lambda x: occupied(x)[1], 0.01) - dP)) < 1e-5
assert np.max(np.abs(first_fd(lambda x: occupied(x)[2], 0.01) - dW)) < 1e-5

# ---------------- self-consistent matrix model ----------------
# E(x,P) = tr(P h) + (g/2) sum_m (tr P A_m)^2, with h, A_m and S depending on x
At = [[herm(0.3), herm(0.2), herm(0.2)] for _ in range(2)]
G = 0.2


def tr(P, M):
    return np.trace(P @ M).real


def scf(x):
    h, s = taylor(Ht, x), taylor(St, x)
    A = [taylor(T, x) for T in At]
    n = np.zeros(2)
    for _ in range(150):
        e, c = eigh(h + G*sum(q*M for q, M in zip(n, A)), s)
        P = c[:, :2] @ dag(c[:, :2])
        new = np.array([tr(P, M) for M in A])
        change = np.max(np.abs(new - n))
        n = 0.3*n + 0.7*new
    assert change < 1e-10
    return tr(P, h) + 0.5*G*np.sum(new**2), e, c, P, new


_, e, c, P, n = scf(0.0)
n1 = [tr(P, T[1]) for T in At]
F_explicit = Ht[1] + G*sum(n[m]*At[m][1] + n1[m]*At[m][0] for m in range(2))
F_total = F_explicit.copy()
for _ in range(150):
    dP, _ = density_response(e, c, 2, F_total, St[1])
    F_new = F_explicit + G*sum(tr(dP, T[0])*T[0] for T in At)
    resp_change = np.max(np.abs(F_new - F_total))
    F_total = F_new
assert resp_change < 1e-10
H_second = Ht[2] + G*sum(n[m]*At[m][2] for m in range(2))
direct = G*np.sum(np.square(n1))
scf_formula = direct + sum_terms(e, c, 2, F_explicit, St[1], F_total, St[1],
                                 H_second, St[2]).sum()
scf_frozen = direct + sum_terms(e, c, 2, F_explicit, St[1], F_explicit, St[1],
                                H_second, St[2]).sum()
scf_fd = second_fd(lambda x: scf(x)[0], 0.01)
assert abs(scf_formula - scf_fd) < 1e-5
assert abs(scf_frozen - scf_fd) > 1e-4

# ---------------- output ----------------
print("1D CRYSTAL, LAPW BASIS")
print(f"cell length: {A_ANG:.2f} angstrom; well half-width: {R_ANG:.2f} angstrom")
print(f"well depths: {DEPTH_EV[0]:.1f}, {DEPTH_EV[1]:.1f} eV")
print(f"well positions: {TAU_ANG[0]:.2f}, {TAU_ANG[1]:.2f} angstrom")
print(f"linearization energy: {ELIN_EV:.1f} eV")
print(f"basis functions: {2*GMAX+1}; k points: {NK}; filled bands: {NOCC}")
print("k points in units of 2 pi/cell:", np.round(KPTS*CELL/(2*np.pi), 4))
print(f"smallest overlap eigenvalue: {smallest_overlap:.2e}")
print(f"gap between bands 2 and 3 at k=0: {gap*HA:.4f} eV")
print("ONE LEVEL: band 2, first k point, well 2 displaced")
print(f"level energy: {eps0[LEVEL]*HA:.5f} eV")
print(f"first derivative: {slope*FORCE:.5f} eV/angstrom")
for name, val in zip(("explicit", "normalization", "mixing"), lparts):
    print(f"second derivative, {name} part: {val*FC:.5f} eV/angstrom^2")
print(f"second derivative, total: {lparts.sum()*FC:.5f} eV/angstrom^2")
print(f"same by finite difference: {level_fd*FC:.5f} eV/angstrom^2")
print("BAND ENERGY PER CELL, both spins")
print(f"LAPW: {e_lapw*HA:.6f} eV; exact: {e_exact*HA:.6f} eV")
print(f"LAPW error, 13 functions: {(e_small-e_exact)*HA:.2e} eV")
print(f"LAPW error, 19 functions: {(e_lapw-e_exact)*HA:.2e} eV")
print(f"first derivatives, wells 1, 2: {grad[0]*FORCE:.5f}, "
      f"{grad[1]*FORCE:.5f} eV/angstrom")
print("HESSIAN ELEMENTS 11, 12, 22 in eV/angstrom^2")
for name, m in zip(("explicit", "occupied pairs", "occupied-empty", "total"),
                   (*parts, hess)):
    print(f"{name}: {m[0,0]*FC:.5f}, {m[0,1]*FC:.5f}, {m[1,1]*FC:.5f}")
print(f"element 22, total: {hess[1,1]:.6f} hartree/bohr^2")
print(f"largest finite-difference deviation: {fd_error*FC:.1e} eV/angstrom^2")
print(f"exact crystal, element 22: {curv_exact*FC:.5f} eV/angstrom^2")
print(f"largest row sum, full: {np.max(np.abs(row_full))*FC:.1e} eV/angstrom^2")
print(f"row sums without occupied pairs: {row_without[0]*FC:.5f}, "
      f"{row_without[1]*FC:.5f} eV/angstrom^2")
print("MATRIX MODELS, dimensionless parameter")
print(f"degenerate pair, formula: {deg_formula*HA:.6f} eV")
print(f"degenerate pair, finite difference: {deg_fd*HA:.6f} eV")
print(f"self-consistent, formula: {scf_formula*HA:.6f} eV")
print(f"self-consistent, finite difference: {scf_fd*HA:.6f} eV")
print(f"response of F left out: {scf_frozen*HA:.6f} eV")
print("success")
```

Running it gives:

```
1D CRYSTAL, LAPW BASIS
cell length: 4.00 angstrom; well half-width: 0.50 angstrom
well depths: 30.0, 20.0 eV
well positions: 0.00, 1.80 angstrom
linearization energy: -14.0 eV
basis functions: 19; k points: 4; filled bands: 2
k points in units of 2 pi/cell: [-0.375 -0.125  0.125  0.375]
smallest overlap eigenvalue: 4.82e-06
gap between bands 2 and 3 at k=0: 12.8909 eV
ONE LEVEL: band 2, first k point, well 2 displaced
level energy: -10.14756 eV
first derivative: -0.83217 eV/angstrom
second derivative, explicit part: 76.97036 eV/angstrom^2
second derivative, normalization part: -0.05060 eV/angstrom^2
second derivative, mixing part: -72.26343 eV/angstrom^2
second derivative, total: 4.65634 eV/angstrom^2
same by finite difference: 4.65634 eV/angstrom^2
BAND ENERGY PER CELL, both spins
LAPW: -55.970168 eV; exact: -55.970467 eV
LAPW error, 13 functions: 1.83e-03 eV
LAPW error, 19 functions: 2.99e-04 eV
first derivatives, wells 1, 2: 0.72673, -0.72673 eV/angstrom
HESSIAN ELEMENTS 11, 12, 22 in eV/angstrom^2
explicit: 310.82803, 0.00000, 160.72952
occupied pairs: -6.72995, 2.53079, -0.95847
occupied-empty: -300.46474, -6.16413, -156.13770
total: 3.63334, -3.63334, 3.63334
element 22, total: 0.037390 hartree/bohr^2
largest finite-difference deviation: 1.3e-05 eV/angstrom^2
exact crystal, element 22: 3.63099 eV/angstrom^2
largest row sum, full: 3.3e-12 eV/angstrom^2
row sums without occupied pairs: 4.19916, -1.57232 eV/angstrom^2
MATRIX MODELS, dimensionless parameter
degenerate pair, formula: -10.697967 eV
degenerate pair, finite difference: -10.697967 eV
self-consistent, formula: -10.190072 eV
self-consistent, finite difference: -10.190072 eV
response of F left out: -10.529203 eV
success
```
